# Integration radius for the topological charge of a Belavin-Polyakov polar skyrmion: verification in Python

```python
"""
Result under test: a centred disc of radius r holds the fraction
r^2/(r^2+R^2) of the topological charge of a Belavin-Polyakov skyrmion of
winding one, so 99 percent needs r99 = sqrt(99) R, about ten times R.
R      radius where the out-of-plane polarization P_z vanishes
u      unit vector P/|P|;  theta: its angle from the +z axis
Q      (1/4 pi) * integral of u.(du/dx x du/dy) over the plane
gamma  helicity: 0 is the hedgehog form, pi/2 the Bloch form
w      wall parameter; energy density (kappa/2)(|grad u|^2 + sin^2(theta)/w^2)
Lengths are in nm and polarization in uC/cm2 unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq

R = 4.0
P0 = 70.0
cell = 0.4
wall = 1.0
spacing = 10.0
eps_background = 10.0

# --- Symbolic check: field equation, charge density, energy, bound charge ---
x, y, g = sp.symbols("x y gamma", real=True)
Rs = sp.symbols("R", positive=True)
den = x**2 + y**2 + Rs**2
u = sp.Matrix([2*Rs*(x*sp.cos(g) - y*sp.sin(g)),
               2*Rs*(x*sp.sin(g) + y*sp.cos(g)),
               x**2 + y**2 - Rs**2]) / den
ux, uy = u.diff(x), u.diff(y)
grad2 = sp.simplify(ux.dot(ux) + uy.dot(uy))
residual = (ux.diff(x) + uy.diff(y) + grad2*u).applyfunc(sp.simplify)
assert residual == sp.zeros(3, 1)
density_sym = sp.simplify(u.dot(ux.cross(uy)) / (4*sp.pi))
assert sp.simplify(density_sym + Rs**2/(sp.pi*den**2)) == 0
assert sp.simplify(grad2/2 + 4*sp.pi*density_sym) == 0
divergence = sp.simplify(ux[0] + uy[1])
assert sp.simplify(divergence - 4*Rs**3*sp.cos(g)/den**2) == 0
assert sp.simplify(divergence.subs(g, sp.pi/2)) == 0


# --- Numerical charge from a polarization field of nonuniform magnitude ---
def polarization(px, py, winding=1, gamma=np.pi/2):
    t = ((px + 1j*py)/R)**winding
    m2 = np.abs(t)**2
    inplane = 2*t*np.exp(1j*gamma)/(1 + m2)
    size = P0*(1 - 0.3*np.exp(-((px - R)**2 + py**2)/R**2))
    return size*np.array([inplane.real, inplane.imag, (m2 - 1)/(m2 + 1)])


nodes, weights = np.polynomial.legendre.leggauss(200)
angles = 0.1 + 2*np.pi*np.arange(24)/24


def charge(radius, winding=1):
    """Charge in a disc, from finite differences of P and quadrature."""
    top = 1.0 if np.isinf(radius) else radius/(R + radius)
    s = 0.5*top*(nodes + 1)
    r = R*s/(1 - s)
    jac = 0.5*top*weights*R/(1 - s)**2
    px, py = np.outer(r, np.cos(angles)), np.outer(r, np.sin(angles))
    h = 1e-4*(R + r)[:, None]
    p = polarization(px, py, winding)
    dx = (polarization(px + h, py, winding)
          - polarization(px - h, py, winding))/(2*h)
    dy = (polarization(px, py + h, winding)
          - polarization(px, py - h, winding))/(2*h)
    triple = np.sum(p*np.cross(dx, dy, axis=0), axis=0)
    q = triple/(4*np.pi*np.sum(p*p, axis=0)**1.5)
    return float(np.sum(jac*2*np.pi*r*q.mean(axis=1)))


def radius_for(fraction, winding=1):
    total = charge(np.inf, winding)
    return brentq(lambda r: charge(r, winding)/total - fraction,
                  0.1*R, 100*R, xtol=1e-10)


Q_total = charge(np.inf)
Q_total_2 = charge(np.inf, 2)
assert abs(Q_total + 1) < 1e-5 and abs(Q_total_2 + 2) < 1e-5
r_zero = brentq(lambda r: polarization(r, 0.0)[2], 0.1*R, 5*R)
r99 = radius_for(0.99)
r90 = radius_for(0.90)
r999 = radius_for(0.999)
r99_winding2 = radius_for(0.99, 2)
# Finite-difference errors are magnified at the rim by the flat tail.
assert abs(r99/r_zero - np.sqrt(99)) < 1e-3
assert abs(r90/r_zero - 3) < 1e-3
assert abs(r999/r_zero - np.sqrt(999)) < 2e-2
assert abs(r99_winding2/r_zero - 99**0.25) < 1e-3
multiples = [1, 2, 3, 5, 10]
fractions = [charge(m*r_zero)/Q_total for m in multiples]
for m, f in zip(multiples, fractions):
    assert abs(f - m*m/(1 + m*m)) < 1e-5

# Direction at the rim: the enclosed fraction must equal (1+u_z)/2.
p_rim = polarization(r99, 0.0)
u_rim = p_rim/np.linalg.norm(p_rim)
assert abs((1 + u_rim[2])/2 - charge(r99)/Q_total) < 1e-5
tilt_rim = np.degrees(np.arccos(u_rim[2]))
inplane_rim = P0*np.hypot(u_rim[0], u_rim[1])

# --- Lattice charge: signed solid angles of triangles on the crystal grid ---
n = int(r99/cell) + 3
idx = np.arange(-n, n + 1)*cell
gx, gy = np.meshgrid(idx + 0.3*cell, idx + 0.1*cell, indexing="ij")
grid = polarization(gx, gy)
grid = grid/np.linalg.norm(grid, axis=0)


def solid_angle(a, b, c):
    triple = np.sum(a*np.cross(b, c, axis=0), axis=0)
    base = 1 + np.sum(a*b + b*c + c*a, axis=0)
    return 2*np.arctan2(triple, base)


c00, c10 = grid[:, :-1, :-1], grid[:, 1:, :-1]
c11, c01 = grid[:, 1:, 1:], grid[:, :-1, 1:]
omega = solid_angle(c00, c10, c11) + solid_angle(c00, c11, c01)
inside = np.hypot(gx[:-1, :-1] + cell/2, gy[:-1, :-1] + cell/2) < r99
Q_lattice = float(omega[inside].sum()/(4*np.pi))
assert abs(Q_lattice + 0.99) < 1e-3


# --- Anisotropy energy on the ideal profile, relative to gradient energy ---
def theta_ideal(r):
    return 2*np.arctan2(R, r)


def slope_ideal(r):
    h = 1e-4*R
    return (theta_ideal(r + h) - theta_ideal(r - h))/(2*h)


E_grad = quad(lambda r: np.pi*r*(slope_ideal(r)**2
              + np.sin(theta_ideal(r))**2/r**2), 0, r99, limit=200)[0]
E_anis = quad(lambda r: np.pi*r*np.sin(theta_ideal(r))**2/wall**2,
              0, r99, limit=200)[0]
assert abs(E_grad - 4*np.pi*0.99) < 1e-4
log_law = 2*np.pi*(R/wall)**2*(np.log(1 + (r99/R)**2)
                               - r99**2/(r99**2 + R**2))
assert abs(E_anis/log_law - 1) < 1e-6


# --- Relaxed outer profile with anisotropy, radius R held fixed ---
def relaxed_r99(w):
    """Solve for theta outside R in the variable tau = ln(r/R)."""
    tau = np.linspace(0, np.log((R + 12*w)/R), 600)

    def rhs(t, v):
        stiffness = 1 + (R*np.exp(t)/w)**2
        return np.vstack([v[1], np.sin(v[0])*np.cos(v[0])*stiffness])

    def ends(a, b):
        return np.array([a[0] - np.pi/2, b[0]])

    guess = 2*np.arctan(np.exp(-tau - R*(np.exp(tau) - 1)/w))
    sol = solve_bvp(rhs, ends, tau, np.vstack([guess, np.gradient(guess, tau)]),
                    tol=1e-7, max_nodes=50000)
    assert sol.success
    t99 = brentq(lambda t: (1 + np.cos(sol.sol(t)[0]))/2 - 0.99, 0, tau[-1])
    return R*np.exp(t99)


widths = [wall, 10*wall, 10*R, 100*R, 1000*R]
relaxed = [relaxed_r99(w) for w in widths]
assert all(a < b for a, b in zip(relaxed, relaxed[1:]))
assert relaxed[-1] < r99 and abs(relaxed[-1]/r99 - 1) < 0.01
straight_wall = R + wall*np.log(np.sqrt(99))
# The straight-wall estimate drops curvature terms of relative order w/R.
assert abs(relaxed[0]/straight_wall - 1) < 0.1
# For a narrower wall the straight-wall estimate must improve.
thin = 0.1*wall
thin_error = abs((relaxed_r99(thin) - R)/(thin*np.log(np.sqrt(99))) - 1)
wall_error = abs((relaxed[0] - R)/(straight_wall - R) - 1)
assert thin_error < 0.5*wall_error

# --- Neighbours in a hexagonal array, and hedgehog depolarizing field ---
i, j = np.meshgrid(np.arange(-12, 13), np.arange(-12, 13))
distance = spacing*np.sqrt(i*i + i*j + j*j)
neighbours = int(np.sum(distance < r99)) - 1
half_fraction = charge(spacing/2)/Q_total
# Gauss's law for a long column: integrate the bound charge out to r = R.
div_hedgehog = sp.lambdify((x, y, Rs), divergence.subs(g, 0))
flux = quad(lambda r: r*div_hedgehog(r, 0.0, R), 0, R)[0]/R
E_hedgehog = P0*1e-2*flux/(epsilon_0*eps_background)/1e8
assert abs(flux - 1) < 1e-8

print("INPUTS (rough, PbTiO3/SrTiO3 superlattice regime)")
print(f"radius parameter R = {R:.1f} nm")
print(f"polarization magnitude P0 = {P0:.0f} uC/cm2")
print(f"lattice cell = {cell:.1f} nm")
print(f"wall parameter w = {wall:.1f} nm")
print(f"centre spacing = {spacing:.1f} nm")
print(f"background relative permittivity = {eps_background:.0f}")
print("IDEAL BELAVIN-POLYAKOV SKYRMION")
print(f"total charge, winding one = {Q_total:.5f}")
print(f"radius where P_z = 0: {r_zero:.3f} nm")
for m, f in zip(multiples, fractions):
    print(f"charge fraction inside {m} R = {f:.5f}")
print(f"radius for 90 percent = {r90:.2f} nm = {r90/r_zero:.3f} R")
print(f"radius for 99 percent = {r99:.2f} nm = {r99/r_zero:.3f} R")
print(f"radius for 99.9 percent = {r999:.1f} nm = {r999/r_zero:.2f} R")
print(f"u_z at the 99 percent rim = {u_rim[2]:.4f}")
print(f"tilt from z at that rim = {tilt_rim:.2f} degrees")
print(f"P_z at that rim, uniform |P| = {P0*u_rim[2]:.1f} uC/cm2")
print(f"in-plane P at that rim, uniform |P| = {inplane_rim:.1f} uC/cm2")
print(f"total charge, winding two = {Q_total_2:.5f}")
print(f"99 percent radius, winding two = {r99_winding2/r_zero:.3f} R")
print("NEGLECTED EFFECTS")
print(f"lattice charge inside r99 = {Q_lattice:.5f}")
print(f"anisotropy/gradient energy inside r99 = {E_anis/E_grad:.1f}")
for w, rr in zip(widths, relaxed):
    print(f"relaxed r99 for w = {w:.0f} nm: {rr:.2f} nm = {rr/R:.3f} R")
print(f"straight-wall estimate for w = {wall:.0f} nm: {straight_wall:.2f} nm")
print(f"ideal r99 / relaxed r99 at w = {wall:.0f} nm: {r99/relaxed[0]:.2f}")
print(f"other centres inside ideal r99 = {neighbours}")
print(f"ideal fraction inside half the spacing = {half_fraction:.3f}")
print(f"hedgehog internal field at r = R: {E_hedgehog:.0f} MV/cm")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough, PbTiO3/SrTiO3 superlattice regime)
radius parameter R = 4.0 nm
polarization magnitude P0 = 70 uC/cm2
lattice cell = 0.4 nm
wall parameter w = 1.0 nm
centre spacing = 10.0 nm
background relative permittivity = 10
IDEAL BELAVIN-POLYAKOV SKYRMION
total charge, winding one = -1.00000
radius where P_z = 0: 4.000 nm
charge fraction inside 1 R = 0.50000
charge fraction inside 2 R = 0.80000
charge fraction inside 3 R = 0.90000
charge fraction inside 5 R = 0.96154
charge fraction inside 10 R = 0.99010
radius for 90 percent = 12.00 nm = 3.000 R
radius for 99 percent = 39.80 nm = 9.950 R
radius for 99.9 percent = 126.4 nm = 31.61 R
u_z at the 99 percent rim = 0.9800
tilt from z at that rim = 11.48 degrees
P_z at that rim, uniform |P| = 68.6 uC/cm2
in-plane P at that rim, uniform |P| = 13.9 uC/cm2
total charge, winding two = -2.00000
99 percent radius, winding two = 3.154 R
NEGLECTED EFFECTS
lattice charge inside r99 = -0.99000
anisotropy/gradient energy inside r99 = 29.2
relaxed r99 for w = 1 nm: 6.03 nm = 1.506 R
relaxed r99 for w = 10 nm: 16.18 nm = 4.044 R
relaxed r99 for w = 40 nm: 28.61 nm = 7.152 R
relaxed r99 for w = 400 nm: 39.20 nm = 9.799 R
relaxed r99 for w = 4000 nm: 39.79 nm = 9.947 R
straight-wall estimate for w = 1 nm: 6.30 nm
ideal r99 / relaxed r99 at w = 1 nm: 6.61
other centres inside ideal r99 = 54
ideal fraction inside half the spacing = 0.610
hedgehog internal field at r = R: 79 MV/cm
finished without a failed check
```
